Why carbon binds an extra electron and nitrogen does not

## The result

An electron added to carbon meets two 2p electrons whose spins are parallel to its own. An electron added to nitrogen meets three, all of opposite spin. Parallel 2p electrons repel each other less, so carbon gains an energy that nitrogen must do without.

Define the electron affinity as A = E(atom) − E(anion), positive when the extra electron is bound. For the atoms 2s²2p^N, with N = 1 to 5 for B, C, N, O and F, the ground-term affinities follow approximately

A(N) = S(N) + P d(N),  d(N) = m(N) − 2N/5.

Here S is a smooth function of N, m is the number of parallel-spin 2p partners that the incoming electron meets, and P is the energy gained per parallel pair. Carbon has d = +6/5 and nitrogen d = −6/5. With parameters taken from computed affinities of B, C, O and F, S rises by 0.75 eV from carbon to nitrogen while P d falls by 2.29 eV. The affinity therefore drops by 1.54 eV, from 1.22 eV in carbon to a predicted −0.32 eV in nitrogen. The measured carbon value is about 1.3 eV. The nitrogen prediction is not converged with respect to basis: a larger basis for the four input affinities moves it to about −0.24 eV.

In mean-field theory P is fixed by the 2p repulsion integrals, and correlation then lowers it. How P divides into exchange and reduced direct repulsion depends on the orbitals chosen: with real x, y, z orbitals exchange supplies three fifths.

## Repulsion between two 2p electrons

Assume LS coupling, one common radial function R(r) for the 2p orbitals, and real orbitals with angular parts proportional to x, y and z on the unit sphere. The Coulomb repulsion is expanded in Legendre polynomials P_k of the angle between the two electrons. Products of two p functions contain only k = 0 and k = 2, so two radial integrals remain:

F^k = ∫∫ R(r₁)² R(r₂)² r_<^k / r_>^(k+1) r₁² r₂² dr₁ dr₂.

The superscript is an index, r_< and r_> are the smaller and larger radius, and atomic units are used. Write F₀ for the k = 0 integral and F₂ for the k = 2 integral divided by 25.

The angular factors follow from one rule: averaging P₂ times a function over the sphere returns one fifth of the function's k = 2 part. The normalized density of the x orbital is 3x², with k = 2 part 3x² − 1. The exchange density 3xy is entirely k = 2. With the sphere averages ⟨x²⟩ = 1/3, ⟨x⁴⟩ = 1/5 and ⟨x²y²⟩ = 1/15, the k = 2 factors are

same orbital: (1/5)⟨(3x² − 1)²⟩ = (1/5)(9/5 − 2 + 1) = 4/25,
different orbitals: (1/5)⟨(3x² − 1)(3y² − 1)⟩ = (1/5)(9/15 − 1 − 1 + 1) = −2/25,
exchange: (1/5)⟨(3xy)²⟩ = (1/5)(9/15) = 3/25.

The direct integrals J and the exchange integral K are therefore

J_xx = F₀ + 4F₂,  J_xy = F₀ − 2F₂,  K_xy = 3F₂.

Exchange acts only between parallel spins and enters with a minus sign. A parallel pair, which must occupy different orbitals, costs

J_xy − K_xy = F₀ − 5F₂.

Relative to F₀, and with these real orbitals, 3F₂ of the saving is exchange and 2F₂ comes from the different directions in which the two charge clouds point. Only the total is independent of the orbital choice: for the complex orbitals with magnetic quantum numbers +1 and −1, J = F₀ + F₂ and K = 6F₂, which again gives F₀ − 5F₂.

## Counting parallel pairs

In the Hund ground term of p^n, up to three electrons occupy different orbitals with spin up. Any further electrons have spin down. A determinant of this kind has the highest spin projection possible for p^n, and the determinants sharing that projection all belong to one term, so each gives the term energy directly.

For n ≤ 3 every pair is parallel. For n > 3 each down electron faces a full set of up electrons, one in its own orbital and two in the others:

J_xx + 2J_xy = (F₀ + 4F₂) + 2(F₀ − 2F₂) = 3F₀.

The F₂ terms cancel, so opposite-spin pairs cost F₀ each on average. The whole p-shell repulsion is

E_pp = [n(n − 1)/2] F₀ − 5F₂ n_par,

where n_par = 0, 0, 1, 3, 3, 4, 6 for n = 0 to 6. Diagonalizing the repulsion in the full space of p^n states gives the same lowest levels, with F₂ coefficients 0, 0, −5, −15, −15, −20, −30.

The number of parallel partners met by the incoming electron is the increase of n_par from p^N to p^(N+1):

B: 1,  C: 2,  N: 0,  O: 1,  F: 2.

The count restarts at nitrogen because its three up-spin places are already full.

## Separating the smooth part

A suitable reference is the configuration average, in which all states of p^n have equal weight. Take one electron in x with spin up. Of the five other spin orbitals, one is x-down, two are parallel and two are opposite in other orbitals. The mean pair energy is

[J_xx + 2(J_xy − K_xy) + 2J_xy]/5
= [(F₀ + 4F₂) + (2F₀ − 10F₂) + (2F₀ − 4F₂)]/5
= F₀ − 2F₂.

This equals F₀ − 5F₂ × (2/5): two fifths of all pairs are parallel on average. Subtracting the average from the ground term gives

E_term − E_av = −5F₂ [n_par − n(n − 1)/5].

Adding an electron to p^N raises n_par by m. It raises n(n − 1)/5 by [(N + 1)N − N(N − 1)]/5 = 2N/5. If the atom and anion have the same F₂, the definition of A gives

A_term = A_av + 5F₂ (m − 2N/5) = A_av + 5F₂ d.

The sign is positive because a lower anion energy means a larger affinity. The values of d are 0.6, 1.2, −1.2, −0.6 and 0. Mean-field theory with fixed orbitals thus gives P = 5F₂, and a fall of 12F₂ in the term contribution between carbon and nitrogen.

## Does the irregularity vanish in the average?

This can be examined without fitting. Spherical Hartree–Fock calculations were made with the s and p functions of the aug-cc-pVTZ basis. The radial orbitals were optimized once for the ground term and once for the configuration average. The two energy expressions differ only in the coefficient of F₂. The affinities and the F₂ values from the average calculations, in eV, are:

atom   A_term   A_av    F₂ atom   F₂ anion
B      −0.27   −0.68    0.21      0.13
C       0.55   −0.47    0.26      0.19
N      −2.14   −0.05    0.31      0.25
O      −0.53    0.57    0.36      0.30
F       1.38    1.38    0.41      0.36

A much larger uncontracted s,p basis moves these affinities by up to 0.02 eV (fluorine becomes 1.36 eV) and leaves the pattern unchanged. The ground-term affinities zigzag, while the averages rise steadily. The largest second difference is 4.3 eV for the terms and 0.21 eV for the averages. At this level the irregularity comes from the term energies, not from the growing nuclear attraction.

The table also shows a limit of the constant-P law. F₂ grows along the row as the 2p shell contracts, and it falls when an electron is attached because the anion is more diffuse. Keeping separate values for atom and anion, the carbon contribution is

1.8 × 5 × 0.194 − 0.6 × 5 × 0.260 = 0.97 eV,

where 1.8 and 0.6 are the excess parallel pairs of p³ and p². For nitrogen, going from p³ to p⁴, it is

0.6 × 5 × 0.250 − 1.8 × 5 × 0.312 = −2.06 eV.

The differences A_term − A_av from fully optimized orbitals are 1.02 and −2.09 eV. The small remainder is orbital relaxation. The contributions are therefore not equal and opposite, as a constant P would make them. Their difference, about 3.1 eV, is the more dependable quantity.

## What correlation changes

Hartree–Fock gets the order of carbon and nitrogen right but exaggerates the contrast, and it leaves oxygen unbound. Correlation lowers the energy of an opposite-spin 2p pair more than that of a parallel pair, because parallel electrons are already kept apart by antisymmetry.

As a simple model, let correlation lower the energy by ε_o per opposite-spin 2p pair and ε_p per parallel pair. The number of opposite pairs is n(n − 1)/2 − n_par, so

E_corr = −ε_o [n(n − 1)/2 − n_par] − ε_p n_par
= −ε_o n(n − 1)/2 + (ε_o − ε_p) n_par.

The first term is smooth in n. The second has the same pattern as the mean-field term energy and the opposite sign when ε_o > ε_p. The two combine into one effective gain,

P = 5F₂ − (ε_o − ε_p).

An opposite-spin pair in the same orbital may correlate more strongly than one in different orbitals. This does not spoil the count, since each down electron in a Hund term has one partner of the first kind and two of the second, and ε_o can be read as their mean.

Correlated affinities were obtained from a composite energy: unrestricted CCSD(T) in aug-cc-pVDZ, plus the difference between unrestricted MP2 energies in aug-cc-pVTZ and aug-cc-pVDZ, with the 1s electrons left uncorrelated. This assumes that the basis correction is nearly the same for both methods. In eV:

atom   A composite   gain over Hartree–Fock
B        0.24           0.51
C        1.22           0.67
N       −0.42           1.73
O        1.33           1.86
F        3.32           1.94

The gain jumps by 1.06 eV between carbon and nitrogen and changes by less than 0.2 eV at every other step. The jump occurs where the incoming electron first meets opposite-spin 2p partners, as the pair model requires. Correlation thus works against the spin increments, but does not cancel them. The sharpness of the jump depends on the reference, here spherical Hartree–Fock. Measured from unrestricted Hartree–Fock in the full aug-cc-pVTZ basis, the gain rises by 0.63 eV from carbon to nitrogen and by 0.50 eV from nitrogen to oxygen.

## Predicting nitrogen from its neighbours

The nearly constant second differences of the Hartree–Fock averages suggest a quadratic smooth part. With x = N − 3,

S = a + bx + qx².

Let A_B, A_C, A_N, A_O and A_F be the five affinities. The four atoms other than nitrogen give

A_B = a − 2b + 4q + 3P/5
A_C = a − b + q + 6P/5
A_O = a + b + q − 3P/5
A_F = a + 2b + 4q.

Differences of atoms placed symmetrically about nitrogen remove a and q:

A_F − A_B = 4b − 3P/5,  A_O − A_C = 2b − 9P/5.

Subtracting twice the second from the first removes b and leaves −3P/5 + 18P/5 = 3P. Hence

P = [A_F − A_B − 2(A_O − A_C)]/3
= [3.322 − 0.235 − 2(1.334 − 1.221)]/3 = 0.954 eV.

The corresponding sums remove b:

A_C + A_O = 2a + 2q + 3P/5,  A_B + A_F = 2a + 8q + 3P/5.

Four times the first minus the second is 6a + 9P/5, so

a = [4(A_C + A_O) − (A_B + A_F)]/6 − 3P/10.

Nitrogen has x = 0 and d = −6/5. Its predicted affinity is a − 6P/5, or

A_N = [4(A_C + A_O) − (A_B + A_F)]/6 − 3P/2.

The first term is the value at nitrogen of the cubic curve through the other four affinities, because a cubic's odd powers cancel in the symmetric sums. It is what smooth interpolation without spin counting would give:

[4(1.221 + 1.334) − (0.235 + 3.322)]/6 = 1.11 eV.

By that estimate nitrogen would bind an electron about as well as carbon. The spin term removes 1.5 × 0.954 = 1.43 eV and leaves −0.32 eV. The direct composite value, not used in the fit, is −0.42 eV.

The fit divides the two affinities as follows:

carbon: 0.08 + 1.14 = 1.22 eV,
nitrogen: 0.82 − 1.14 = −0.32 eV.

The same formula applied to the Hartree–Fock affinities gives P = 1.27 eV and predicts −2.07 eV for nitrogen, against −2.14 eV calculated directly. In these bases the nitrogen prediction is thus good to about 0.1 eV at both levels, although the nitrogen affinities differ by more than 1.7 eV. This is not a general accuracy of the law: predicting boron or carbon from the other four atoms misses by 0.29 eV with the composite values and by 0.23 eV in Hartree–Fock. In the pair model, the reduction of P by 0.31 eV plays the role of ε_o − ε_p. MP2 pair energies among the 2p electrons of F⁻ give a difference of the same sign but only about 0.2 eV. It is an effective value, not a pure 2p pair energy: it also absorbs changes in 2s correlation and the differences in orbitals and basis between the spherical Hartree–Fock and composite calculations.

## How firmly the numbers can be read

The separate parts deserve less trust than the change from carbon to nitrogen. In Hartree–Fock, the fitted smooth part for carbon is 0.55 − 1.2 × 1.27 = −0.97 eV, whereas the actual configuration average gives −0.47 eV. For nitrogen the fitted value is −2.07 + 1.2 × 1.27 = −0.55 eV, against −0.05 eV. Both are about 0.5 eV too low, because a constant P ignores the changes of F₂, both along the row and on attaching the electron. The rise from carbon to nitrogen is 0.42 eV either way. Other steps agree less well: from oxygen to fluorine the fitted part rises by about 1.1 eV and the average by 0.8 eV. The small smooth part of 0.08 eV found for carbon with correlation should therefore not be read as its true average affinity.

The sign for nitrogen is a finer matter than the drop from carbon. A least-squares fit with a straight-line smooth part predicts +0.10 eV instead of −0.32 eV. Spin counting explains why nitrogen falls from about 1.1 eV to the neighbourhood of zero; the curvature of the smooth part and the direct calculation place it below zero.

Errors in the input also matter. Combining the formulas for P and A_N gives

A_N = (A_B − A_C + 5A_O − 2A_F)/3.

If each of the four affinities is wrong by at most e, the prediction from this formula can shift by as much as (1 + 1 + 5 + 2)e/3 = 3e. Oxygen has the largest weight, and it is not converged. Taking the MP2 correction to aug-cc-pVQZ raises B, C, O and F by 0.02, 0.02, 0.08 and 0.07 eV, which gives P = 0.94 eV and a predicted −0.24 eV. The measured affinities give P = 0.91 eV and −0.16 eV.

A negative affinity from a finite basis needs care. It describes a 2p⁴ anion held together by the limited reach of the basis functions. With unlimited diffuse functions the lowest energy of the extra-electron system cannot lie above that of the atom plus a distant free electron, so the exact affinity cannot be negative; if no bound state exists, the variational value approaches zero. The value −0.42 eV thus depends on the basis. It is neither a binding energy nor the position of a resonance, and it does not prove that no bound state exists. CCSD(T) in the smaller basis gives −0.51 eV, so the triple-zeta correction moves the value by 0.10 eV towards zero. For carbon the same change raises the affinity from 1.14 to 1.22 eV. The nitrogen trend is not steady: with the MP2 correction taken to aug-cc-pVQZ the direct value moves back to −0.48 eV, about 0.24 eV from the prediction in that basis, so the 0.1 eV agreement found above is partly particular to the basis. The composite omits relativity, core correlation, higher excitations and the remaining basis error.

## Limits of the argument

Holding the fitted smooth values fixed and varying P shows what the ordering depends on. With P = 0 both atoms would bind, nitrogen more strongly. Carbon's affinity exceeds nitrogen's when

12P/5 > 0.75 eV,  or P > 0.31 eV.

Nitrogen becomes unbound when 6P/5 > 0.82 eV, or P > 0.69 eV. The fitted 0.95 eV exceeds both thresholds. The second depends on the quadratic form of the smooth part; with the straight line, nitrogen would remain slightly bound. Within this model a half-filled p shell is therefore no general bar to binding: a smaller P or a larger smooth part could bind the electron.

The count assumes that the electron enters the same p shell and that both species are in their Hund terms. It fails if the electron enters another shell, if spin–orbit coupling is comparable with the term splittings, or if strong configuration mixing makes the 2p occupation a poor label.

## What to do in practice

To judge an affinity in the row from boron to fluorine, first remove the spin pattern P d and then look for a trend. Interpolating the raw values across the half-filled shell misses a spin term of 3P/2 in the present four-point scheme, about 1.4 eV here. The whole error against the direct nitrogen value is about 1.5 eV.

Do not take the sign of a small affinity from Hartree–Fock. For oxygen it gives −0.53 eV, while the correlated composite gives +1.33 eV. Use a correlated method that treats atom and anion alike, include diffuse functions, and repeat the calculation in a larger basis.

When the result is negative, add still more diffuse functions and inspect the outermost orbital. If it spreads out and the affinity tends to zero, the calculation is describing an atom and a free electron. If the orbital spreads out but the affinity stays negative, the value still depends on the basis and should not be read as a resonance energy. In either case the energy of a temporary anion requires a method designed for resonances.
